# The cubic feed-pressure law for silicon tetrachloride reduced by hydrogen: a program that tests the result

```python
"""
Result under test: for SiCl4 + 2 H2 = Si(solid) + 4 HCl, with dilute SiCl4,
the equilibrium unreduced fraction is u = 256 p0^3/(K pstd P^2) when small.
p0: SiCl4 partial pressure in the feed; P: fixed total pressure;
K: dimensionless equilibrium constant; pstd: 1 bar; x = p0/P.
The reference side minimizes the ideal-gas Gibbs energy directly.
Thermochemical and reactor inputs are rough typical values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const

mp.mp.dps = 60
R = mp.mpf(const.R)
TORR_PER_BAR = mp.mpf(const.bar) / mp.mpf(const.torr)
T_REF = mp.mpf("298.15")

# name: H atoms, Cl atoms, enthalpy kJ/mol, entropy and mean Cp J/(mol K)
DATA = {
    "Si": (0, 0, 0, 19, 25),
    "H2": (2, 0, 0, 131, 30),
    "HCl": (1, 1, -92, 187, 31),
    "SiCl4": (0, 4, -660, 331, 103),
    "SiHCl3": (1, 3, -495, 314, 97),
    "SiCl3": (0, 3, -320, 317, 80),
    "SiH2Cl2": (2, 2, -315, 287, 90),
    "SiCl2": (0, 2, -165, 282, 57),
    "SiH3Cl": (3, 1, -140, 250, 87),
    "SiCl": (0, 1, 160, 238, 37),
    "SiH4": (4, 0, 34, 205, 80),
}
SILICON_GASES = [name for name in DATA if name not in ("Si", "H2", "HCl")]


def standard_potentials(temperature):
    """Standard chemical potentials divided by RT."""
    result = {}
    for name, (_, _, enthalpy, entropy, cp) in DATA.items():
        h = 1000 * enthalpy + cp * (temperature - T_REF)
        s = entropy + cp * mp.log(temperature / T_REF)
        result[name] = (h - temperature * s) / (R * temperature)
    return result


def gibbs(moles, potentials, pressure_bar):
    """Gibbs energy divided by RT, for ideal gas and pure solid silicon."""
    gas_total = sum(n for name, n in moles.items() if name != "Si")
    energy = mp.mpf(0)
    for name, n in moles.items():
        energy += n * potentials[name]
        if name != "Si":
            energy += n * mp.log(pressure_bar * n / gas_total)
    return energy


def minimized_fraction(x, pressure_bar, potentials):
    """Golden-section minimum of the Gibbs energy over ln(u)."""
    def energy(log_u):
        u = mp.exp(log_u)
        reacted = 1 - u
        moles = {"Si": x * reacted, "SiCl4": x * u,
                 "H2": 1 - x - 2 * x * reacted, "HCl": 4 * x * reacted}
        return gibbs(moles, potentials, pressure_bar)

    golden = (mp.sqrt(5) - 1) / 2
    low, high = mp.mpf(-60), mp.mpf(0)
    left = high - golden * (high - low)
    right = low + golden * (high - low)
    e_left, e_right = energy(left), energy(right)
    for _ in range(150):
        if e_left < e_right:
            high, right, e_right = right, left, e_left
            left = high - golden * (high - low)
            e_left = energy(left)
        else:
            low, left, e_left = left, right, e_right
            right = low + golden * (high - low)
            e_right = energy(right)
    return mp.exp((low + high) / 2)


def reaction_constant(potentials):
    return mp.exp(-(potentials["Si"] + 4 * potentials["HCl"]
                    - potentials["SiCl4"] - 2 * potentials["H2"]))


def limiting_fraction(x, pressure_bar, k):
    return 256 * (x * pressure_bar)**3 / (k * pressure_bar**2)


def network(x, pressure_bar, potentials):
    """Equilibrium moles per mole of feed gas for all listed species."""
    constants = {}
    for name in SILICON_GASES:
        m, n = DATA[name][:2]
        constants[name] = mp.exp(
            potentials["Si"] + n * potentials["HCl"]
            + mp.mpf(m - n) / 2 * potentials["H2"] - potentials[name])

    def pressures(log_hcl, log_h2):
        p = {"HCl": mp.exp(log_hcl), "H2": mp.exp(log_h2)}
        for name in SILICON_GASES:
            m, n = DATA[name][:2]
            p[name] = constants[name] * mp.exp(
                n * log_hcl + mp.mpf(m - n) / 2 * log_h2)
        return p

    def residual(log_hcl, log_h2):
        p = pressures(log_hcl, log_h2)
        hydrogen = sum(DATA[name][0] * value for name, value in p.items())
        chlorine = sum(DATA[name][1] * value for name, value in p.items())
        return [mp.log(sum(p.values()) / pressure_bar),
                mp.log(chlorine / hydrogen * (1 - x) / (2 * x))]

    root = mp.findroot(residual, (mp.log(4 * x * pressure_bar),
                                  mp.log(pressure_bar)), maxsteps=60)
    p = pressures(root[0], root[1])
    chlorine = sum(DATA[name][1] * value for name, value in p.items())
    moles = {name: value * 4 * x / chlorine for name, value in p.items()}
    moles["Si"] = x - sum(moles[name] for name in SILICON_GASES)
    return moles


temperature = mp.mpf(1450)
pressure_torr = mp.mpf(760)
pressure = pressure_torr / TORR_PER_BAR
potentials = standard_potentials(temperature)
K = reaction_constant(potentials)
feeds = [mp.mpf(value) for value in (1, 2, 4, 8)]
main_feed = feeds[1]
x_main = main_feed / pressure_torr
step = mp.mpf("1.01")

# Single reaction: limit and first corrections against the Gibbs minimum.
rows = []
for feed in feeds:
    x = feed / pressure_torr
    s = limiting_fraction(x, pressure, K)
    u = minimized_fraction(x, pressure, potentials)
    assert abs(u / s - 1 - (5 * x - 4 * s)) < 30 * (x + s)**2
    rows.append((feed, s, u))
u_main, s_main = rows[1][2], rows[1][1]

# Full balance, including a feed that is not dilute.
for x in (x_main, mp.mpf("0.1")):
    u = minimized_fraction(x, pressure, potentials)
    reacted = 1 - u
    predicted = (limiting_fraction(x, pressure, K) * reacted**4
                 / ((1 - x - 2 * x * reacted)**2 * (1 + x * reacted)))
    assert abs(predicted / u - 1) < mp.mpf("1e-15")

# Exponents at fixed total pressure and at fixed composition.
exponent_feed = mp.log(minimized_fraction(x_main * step, pressure, potentials)
                       / u_main) / mp.log(step)
exponent_total = mp.log(minimized_fraction(x_main, pressure * step, potentials)
                        / u_main) / mp.log(step)
assert abs(exponent_feed - 3) < 0.03
assert abs(exponent_total - 1) < 0.01

# Cold dilute gas: large unreduced fraction and a smaller exponent.
cold_temperature = mp.mpf(900)
cold = standard_potentials(cold_temperature)
x_cold = mp.mpf("0.0003")
s_cold = limiting_fraction(x_cold, pressure, reaction_constant(cold))
u_cold = minimized_fraction(x_cold, pressure, cold)
u_up = minimized_fraction(x_cold * step, pressure, cold)
u_down = minimized_fraction(x_cold / step, pressure, cold)
exponent_cold = mp.log(u_up / u_down) / (2 * mp.log(step))
exponent_formula = 3 * (1 - u_cold) / (1 + 3 * u_cold)
assert u_cold > 0.05
assert abs(exponent_cold - exponent_formula) < 0.01
assert s_cold * (1 - 4 * s_cold) < u_cold < s_cold

# Many species: Gibbs energy must rise along every independent reaction.
full = network(x_main, pressure, potentials)
assert full["Si"] > 0
base_energy = gibbs(full, potentials, pressure)
for name in SILICON_GASES:
    m, n = DATA[name][:2]
    for sign in (-1, 1):
        shift = sign * full[name] * mp.mpf("1e-6")
        moved = dict(full)
        moved[name] += shift
        moved["Si"] -= shift
        moved["HCl"] -= n * shift
        moved["H2"] -= mp.mpf(m - n) / 2 * shift
        assert gibbs(moved, potentials, pressure) > base_energy

u_full = full["SiCl4"] / x_main
hcl_share = full["HCl"] / (4 * x_main)
assert abs(u_full / (s_main * hcl_share**4) - 1) < 0.03
full_step = network(x_main * step, pressure, potentials)
exponent_full = mp.log(full_step["SiCl4"] / (x_main * step) / u_full) / mp.log(step)

# Low-feed powers of all silicon gases, while solid silicon remains.
low_feed = mp.mpf("0.05")
x_low = low_feed / pressure_torr
low = network(x_low, pressure, potentials)
low_step = network(x_low * step, pressure, potentials)
assert low["Si"] > 0 and low_step["Si"] > 0
low_exponents = {}
for name in SILICON_GASES:
    power = mp.log(low_step[name] / low[name]) / mp.log(step) - 1
    low_exponents[name] = power
    assert abs(power - (DATA[name][1] - 1)) < 0.03

# A feed below the silane pressure cannot maintain solid silicon.
gas_total = sum(n for name, n in full.items() if name != "Si")
silane_torr = full["SiH4"] / gas_total * pressure_torr
tiny_feed = silane_torr / 3
assert network(tiny_feed / pressure_torr, pressure, potentials)["Si"] < 0

# Diffusion to one absorbing wall, with rough reactor values.
diffusivity, height, length, speed = 5.0, 2.0, 30.0, 30.0
residence = length / speed
slip = 8 / np.pi**2 * np.exp(-np.pi**2 * diffusivity * residence / (4 * height**2))
cells = 200
matrix = 2 * np.eye(cells) - np.eye(cells, k=1) - np.eye(cells, k=-1)
matrix[0, 0], matrix[-1, -1] = 1, 3
rates, modes = np.linalg.eigh(matrix * diffusivity * (cells / height)**2)
weights = modes.sum(axis=0)**2 / cells
slip_numeric = float(np.sum(weights * np.exp(-rates * residence)))
assert abs(slip_numeric / slip - 1) < 2e-3
time_needed = (4 * height**2 / (np.pi**2 * diffusivity)
               * np.log(8 / (np.pi**2 * float(u_main))))

print("Rough inputs: H kJ/mol; S, Cp J/(mol K)")
for name, values in DATA.items():
    print(f"{name}: H={values[2]}, S={values[3]}, Cp={values[4]}")
print(f"Temperature = {float(temperature):.0f} K")
print(f"Total pressure = {float(pressure_torr):.0f} Torr")
print(f"Standard pressure = {float(TORR_PER_BAR):.2f} Torr")
delta_g = -R * temperature * mp.log(K) / 1000
print(f"Reaction free energy = {float(delta_g):.2f} kJ/mol")
print(f"K = {float(K):.4e} (dimensionless)")
print("Single reaction; fractions dimensionless")
for feed, s, u in rows:
    print(f"p0={float(feed):.0f} Torr: limit={float(s):.4e}, minimum={float(u):.4e}")
print(f"u ratio, 2 to 1 Torr = {float(rows[1][2] / rows[0][2]):.3f}")
print(f"Main x = {float(x_main):.4e}")
print(f"Main 5x = {float(5 * x_main):.4e}; 4s = {float(4 * s_main):.4e}")
print(f"Exponent in feed, fixed P = {float(exponent_feed):.3f}")
print(f"Exponent in P, fixed x = {float(exponent_total):.3f}")
print(f"Cold case: T={float(cold_temperature):.0f} K, x={float(x_cold):.1e}")
print(f"Cold case: s={float(s_cold):.4f}, u={float(u_cold):.4f}")
print(f"Cold exponent: minimum={float(exponent_cold):.3f}, "
      f"formula={float(exponent_formula):.3f}")
print("Many species, 2 Torr: share of fed Si; low-feed power")
for name in SILICON_GASES:
    print(f"{name}: {float(full[name] / x_main):.3e}; "
          f"{float(low_exponents[name]):.3f}")
print(f"Low feed for powers = {float(low_feed):.2f} Torr")
print(f"Solid Si share at 2 Torr = {float(full['Si'] / x_main):.4f}")
print(f"Chlorine share in HCl = {float(hcl_share):.4f}")
print(f"SiCl4, many/single species = {float(u_full / u_main):.4f}")
print(f"Many-species SiCl4 exponent, 2 Torr = {float(exponent_full):.3f}")
print(f"Silane pressure at 2 Torr feed = {float(silane_torr):.3e} Torr")
print(f"K factor for 10 kJ/mol = {float(mp.exp(10000 / (R * temperature))):.3f}")
print(f"Rough diffusivity = {diffusivity:.1f} cm2/s")
print(f"Channel height, length = {height:.1f}, {length:.1f} cm")
print(f"Gas speed = {speed:.1f} cm/s; residence = {residence:.2f} s")
print(f"Transport slip: mode={slip:.4e}, grid={slip_numeric:.4e}")
print(f"Time for slip to equal main u = {time_needed:.3f} s")
print("tests ok")
```

Printed output:

```
Rough inputs: H kJ/mol; S, Cp J/(mol K)
Si: H=0, S=19, Cp=25
H2: H=0, S=131, Cp=30
HCl: H=-92, S=187, Cp=31
SiCl4: H=-660, S=331, Cp=103
SiHCl3: H=-495, S=314, Cp=97
SiCl3: H=-320, S=317, Cp=80
SiH2Cl2: H=-315, S=287, Cp=90
SiCl2: H=-165, S=282, Cp=57
SiH3Cl: H=-140, S=250, Cp=87
SiCl: H=160, S=238, Cp=37
SiH4: H=34, S=205, Cp=80
Temperature = 1450 K
Total pressure = 760 Torr
Standard pressure = 750.06 Torr
Reaction free energy = 55.68 kJ/mol
K = 9.8655e-03 (dimensionless)
Single reaction; fractions dimensionless
p0=1 Torr: limit=5.9896e-05, minimum=6.0278e-05
p0=2 Torr: limit=4.7917e-04, minimum=4.8460e-04
p0=4 Torr: limit=3.8333e-03, minimum=3.8757e-03
p0=8 Torr: limit=3.0667e-02, minimum=2.8766e-02
u ratio, 2 to 1 Torr = 8.040
Main x = 2.6316e-03
Main 5x = 1.3158e-02; 4s = 1.9167e-03
Exponent in feed, fixed P = 3.007
Exponent in P, fixed x = 0.998
Cold case: T=900 K, x=3.0e-04
Cold case: s=1.0531, u=0.2813
Cold exponent: minimum=1.170, formula=1.169
Many species, 2 Torr: share of fed Si; low-feed power
SiCl4: 3.886e-04; 2.995
SiHCl3: 6.164e-03; 1.996
SiCl3: 9.570e-06; 1.996
SiH2Cl2: 7.697e-03; 0.997
SiCl2: 8.703e-02; 0.998
SiH3Cl: 6.384e-03; -0.002
SiCl: 2.678e-04; -0.001
SiH4: 1.505e-03; -1.000
Low feed for powers = 0.05 Torr
Solid Si share at 2 Torr = 0.8906
Chlorine share in HCl = 0.9460
SiCl4, many/single species = 0.8020
Many-species SiCl4 exponent, 2 Torr = 2.792
Silane pressure at 2 Torr feed = 3.002e-03 Torr
K factor for 10 kJ/mol = 2.292
Rough diffusivity = 5.0 cm2/s
Channel height, length = 2.0, 30.0 cm
Gas speed = 30.0 cm/s; residence = 1.00 s
Transport slip: mode=3.7095e-02, grid=3.7096e-02
Time for slip to equal main u = 2.406 s
tests ok
```
